# Size Dependence of Truncated VCI and Additivity of Vibrational Coupled Cluster: verification in Python

```python
# Size behaviour of truncated VCI versus vibrational coupled cluster (VCC).
# System: N identical noninteracting fragments, H = sum_A H_A, energies in eV,
# H_A = sum_m w_m (p^2+q^2)/2 + polynomial in dimensionless q. VSCF modals.
# e0: pair VSCF energy; D_k,|k>: eigenpairs of Q(H_A-e0)Q; v_k=<k|H_A|0>;
# x_N = N e0 - E(VCI[2]); S = 1/c0^2 - 1 of the exact pair state; sigma^2=sum v^2.
# Under test: x_N = N sum v^2/(D+x_N); N x_1-x_N ~ N(N-1)S x_1/(1+NS);
# x_N ~ sigma sqrt(N) - Dbar/2; bend w_VCI(N) = w_exact + x_N - x_1;
# VCC[2] additive and its Jacobian size-intensive; f(T) with f_0=f_1=1 factorizes only for exp;
# additivity is lost in delocalized coordinates.
import itertools, math
from functools import reduce
import numpy as np, scipy.sparse as sp, sympy as sy
from scipy.sparse.linalg import eigsh
from scipy.optimize import brentq
from scipy import constants as sc

CM = sc.e / (sc.h * sc.c * 100)
rng = np.random.default_rng(1)
NB = 30
low = np.diag(np.sqrt(np.arange(1, NB + 6)), 1)
qbig = (low + low.T) / np.sqrt(2)
QP = {p: np.linalg.matrix_power(qbig, p)[:NB, :NB] for p in range(1, 5)}
PAIR = ([0.40, 0.15], [(-0.02, {0: 3}), (0.05, {0: 1, 1: 2}), (0.002, {0: 4}), (0.005, {1: 4})])
TRIO = ([0.40, 0.15, 0.25], PAIR[1] + [(0.03, {0: 1, 2: 2}), (0.02, {0: 1, 1: 1, 2: 1}), (0.003, {2: 4})])

def replicate(frag, N):
    f = len(frag[0])
    return (frag[0] * N, [(c, {m + f * A: p for m, p in d.items()}) for A in range(N) for c, d in frag[1]])

def vscf(system, M):
    om, terms = system
    F = len(om)
    ex = {(m, p): QP[p][0, 0] for m in range(F) for p in QP}
    C, eps = [None] * F, [None] * F
    for it in range(300):
        change = 0.0
        for m in range(F):
            Fm = np.diag(om[m] * (np.arange(NB) + 0.5))
            for c, d in terms:
                if m in d:
                    Fm = Fm + c * math.prod(ex[k, p] for k, p in d.items() if k != m) * QP[d[m]]
            e, U = np.linalg.eigh(Fm)
            U = U[:, :M]
            U = U * np.sign(U[np.abs(U).argmax(0), np.arange(M)])
            C[m], eps[m] = U, e[:M]
            for p in QP:
                new = U[:, 0] @ QP[p] @ U[:, 0]
                change = max(change, abs(new - ex[m, p]))
                ex[m, p] = new
        if change < 1e-12:
            break
    assert change < 1e-11
    ops = [(1.0, {m: C[m].T @ np.diag(om[m] * (np.arange(NB) + 0.5)) @ C[m]}) for m in range(F)]
    ops += [(c, {m: C[m].T @ QP[p] @ C[m] for m, p in d.items()}) for c, d in terms]
    E = sum(c * math.prod(X[0, 0] for X in d.values()) for c, d in ops)
    return ops, eps, E

def full_space(ops, F, M):
    I = sp.identity(M, format='csr')
    H = None
    for c, d in ops:
        t = c * reduce(lambda a, b: sp.kron(a, b, format='csr'),
                       [sp.csr_matrix(d[m]) if m in d else I for m in range(F)])
        H = t if H is None else H + t
    return H.tocsr(), np.indices((M,) * F).reshape(F, -1).T

def vci2_matrix(ops, F, M):
    cfg = [np.zeros(F, int)]
    for n in (1, 2):
        for ms in itertools.combinations(range(F), n):
            for lv in itertools.product(range(1, M), repeat=n):
                r = np.zeros(F, int); r[list(ms)] = lv; cfg.append(r)
    cfg = np.array(cfg)
    neq = [(cfg[:, m][:, None] != cfg[:, m][None, :]).astype(np.int8) for m in range(F)]
    tot = sum(neq)
    H = np.zeros((len(cfg), len(cfg)))
    for c, d in ops:
        val = c * ((tot - sum(neq[m] for m in d)) == 0)
        for m, X in d.items():
            val = val * X[np.ix_(cfg[:, m], cfg[:, m])]
        H += val
    return H, cfg

def expv(T, v, s, F):
    out, term = v.copy(), v.copy()
    for k in range(1, F + 1):
        term = s * (T @ term) / k
        out = out + term
    return out

def free_states(cfg, mu):
    return np.where((cfg[:, cfg[mu] > 0] == 0).all(1))[0]

def vcc(H, cfg, n):
    F, D = cfg.shape[1], len(cfg)
    lev = (cfg > 0).sum(1)
    lab = np.where((lev > 0) & (lev <= n))[0]
    cache, cols = {}, []
    for mu in lab:
        key = tuple(cfg[mu] > 0)
        if key not in cache:
            cache[key] = free_states(cfg, mu)
        cols.append(cache[key])
    rows = np.concatenate([c + mu for c, mu in zip(cols, lab)])
    own = np.concatenate([np.full(len(c), i) for i, c in enumerate(cols)])
    cols = np.concatenate(cols)
    den = H.diagonal()[lab] - H.diagonal()[0]
    ref = np.zeros(D); ref[0] = 1
    t = 0.01 * rng.standard_normal(len(lab))     # random start, cross amplitudes included
    for it in range(500):
        T = sp.csr_matrix((t[own], (rows, cols)), shape=(D, D))
        w = expv(T, H @ expv(T, ref, 1, F), -1, F)
        if np.abs(w[lab]).max() < 1e-12:
            return w[0], t, lab, T
        t = t - w[lab] / den
    raise AssertionError("VCC not converged")

def lowest(H):
    v0 = np.zeros(H.shape[0]); v0[0] = 1
    e, U = eigsh(H, k=1, which='SA', v0=v0)
    return e[0], U[:, 0]

# ---- single pair
M = 5
ops1, eps1, e0 = vscf(PAIR, M)
H1s, cfg1 = full_space(ops1, 2, M)
H1 = H1s.toarray()
ev1, U1 = np.linalg.eigh(H1)
E1, x1, S = ev1[0], e0 - ev1[0], 1 / U1[0, 0] ** 2 - 1
Dk, Uq = np.linalg.eigh(H1[1:, 1:] - e0 * np.eye(M * M - 1))
vk = Uq.T @ H1[1:, 0]
sig = np.sqrt((vk ** 2).sum()); Dbar = (vk ** 2 * Dk).sum() / sig ** 2
w_bend = ev1[1] - ev1[0]
assert Dk[0] > 0 and abs(vk[0]) < 1e-10
assert np.abs(H1[(cfg1 > 0).sum(1) == 1, 0]).max() < 1e-10
xsec = lambda N: brentq(lambda x: x - N * (vk ** 2 / (Dk + x)).sum(), 0, sig * np.sqrt(N) + 1, xtol=1e-15, rtol=1e-14)
assert abs(xsec(1) - x1) < 1e-12
assert abs((vk ** 2 / (Dk + x1) ** 2).sum() - S) < 1e-10
print("model/eV: w1 w2 =", *PAIR[0], "; k111 k122 k1111 k2222 =", *[c for c, _ in PAIR[1]])
print(f"modals per mode {M}, primitive basis {NB}")
print(f"pair e0(VSCF) = {e0:.9f} eV, E1(full VCI) = {E1:.9f} eV")
print(f"pair x1 = {x1:.6e} eV = {x1*CM:.3f} cm-1")
print(f"S = {S:.6e}, crossover 1/S = {1/S:.1f} pairs")
print(f"sigma = {sig:.6f} eV, Dbar = {Dbar:.6f} eV, D_1 = {Dk[0]:.6f} eV")
print(f"full VCI bend fundamental in this modal basis = {w_bend:.6f} eV = {w_bend*CM:.2f} cm-1")

# ---- brute-force VCI[2], VMP2, linearized CC
mp2_1 = None
for N in (1, 2, 3, 6):
    ops, eps, E0 = vscf(replicate(PAIR, N), M)
    assert abs(E0 - N * e0) < 1e-10
    H, cfg = vci2_matrix(ops, 2 * N, M)
    touched = ((cfg[:, 0::2] + cfg[:, 1::2]) > 0).sum(1)
    if N > 1:
        assert np.abs(H[np.ix_(touched == 2, touched < 2)]).max() < 1e-10
    ev = np.linalg.eigvalsh(H)
    xN = E0 - ev[0]
    assert abs(xN - xsec(N)) < 1e-10
    assert abs(ev[1] - ev[0] - (w_bend + xsec(N) - x1)) < 1e-10
    approx = N * (N - 1) * S * x1 / (1 + N * S)
    if N > 1:   # neglected curvature term is of relative size (N-1) x1 / Dbar < 1 percent
        assert N * x1 - xN > 1e-7 and abs((N * x1 - xN) / approx - 1) < 0.02
    e_mod = sum(eps[m][cfg[:, m]] for m in range(2 * N))
    mp2 = -(H[1:, 0] ** 2 / (e_mod[1:] - e_mod[0])).sum()
    mp2_1 = mp2 if N == 1 else mp2_1
    lcc = -H[1:, 0] @ np.linalg.solve(H[1:, 1:] - E0 * np.eye(len(H) - 1), H[1:, 0])
    assert abs(mp2 - N * mp2_1) < 1e-10 and abs(lcc + N * (vk ** 2 / Dk).sum()) < 1e-10
    print(f"brute VCI[2] N={N} dim={len(H)}: x={xN:.6e} err={N*x1-xN:.4e} small-N={approx:.4e} "
          f"bend err={ev[1]-ev[0]-w_bend:.4e} eV")
print(f"per pair (N=6): VMP2 {mp2/N:.6e} eV, linearized CC {lcc/N:.6e} eV")
big = 1e10   # next correction is O(Dbar^2/x), about 1e-4 eV here
assert xsec(big) <= sig * np.sqrt(big) and abs(xsec(big) - (sig * np.sqrt(big) - Dbar / 2)) < 2e-3

# ---- VCC[2], full VCI, VCI[4]
for N in (1, 2, 3):
    ops, eps, E0 = vscf(replicate(PAIR, N), M)
    H, cfg = full_space(ops, 2 * N, M)
    Ecc, t, lab, T = vcc(H, cfg, 2)
    assert abs(Ecc - N * E1) < 1e-10
    if N == 1:
        t1 = {tuple(cfg[mu]): a for mu, a in zip(lab, t)}
    cross = 0.0
    for mu, a in zip(lab, t):
        parts = [tuple(cfg[mu, 2 * A:2 * A + 2]) for A in range(N) if cfg[mu, 2 * A:2 * A + 2].any()]
        if len(parts) == 1:
            assert abs(a - t1[parts[0]]) < 1e-9
        else:
            cross = max(cross, abs(a))
    assert cross < 1e-10
    print(f"VCC[2] N={N}: E/N = {Ecc/N:.9f} eV, max cross amplitude {cross:.0e}")
    if N == 2:
        I = np.eye(len(cfg))
        Hbar = expv(T, H @ expv(T, I, 1, 4), -1, 4)
        Jac = np.zeros((len(lab), len(lab)))
        for k, nu in enumerate(lab):
            col = Hbar[:, nu].copy(); fr = free_states(cfg, nu)
            col[fr + nu] -= Hbar[fr, 0]
            Jac[:, k] = col[lab]
        je = np.linalg.eigvals(Jac)
        for w in ev1[1:] - ev1[0]:
            assert (np.abs(je - w) < 1e-8).sum() >= 2
        print(f"VCC[2] response N=2: lowest excitation = {je.real.min():.6f} eV")
    if N == 3:
        Ef, u = lowest(H)
        assert abs(Ef - 3 * E1) < 1e-10 and abs(u[0] ** 2 - (1 + S) ** -3) < 1e-8
        ref = np.zeros(len(cfg)); ref[0] = 1
        psi = expv(T, ref, 1, 6)
        assert abs(abs(psi @ u) / np.linalg.norm(psi) - 1) < 1e-10
        keep = np.where((cfg > 0).sum(1) <= 4)[0]
        E4, _ = lowest(H[keep][:, keep])
        assert E4 - Ef > 2e-10
        print(f"N=3: full VCI E/N = {Ef/3:.9f} eV, ref weight {u[0]**2:.6f}, VCI[4] error {E4-Ef:.2e} eV")

# ---- three-mode fragments: VCC[2] inexact yet additive
res = {}
for N in (1, 2):
    ops, eps, E0 = vscf(replicate(TRIO, N), 4)
    H, cfg = full_space(ops, 3 * N, 4)
    res[N] = (vcc(H, cfg, 2)[0], np.linalg.eigvalsh(vci2_matrix(ops, 3 * N, 4)[0])[0], lowest(H)[0])
assert abs(res[1][0] - res[1][2]) > 1e-6
assert abs(res[2][0] - 2 * res[1][0]) < 1e-10 and res[2][1] - 2 * res[1][1] > 1e-7
print("trio extra/eV: w3 =", TRIO[0][2], "; k133 k123 k3333 =", *[c for c, _ in TRIO[1][4:]], "; 4 modals")
print(f"trio VCC[2]-full VCI (N=1) = {res[1][0]-res[1][2]:.4e} eV")
print(f"trio E(2)-2E(1): VCC[2] {res[2][0]-2*res[1][0]:.0e} eV, VCI[2] {res[2][1]-2*res[1][1]:.4e} eV")

# ---- delocalized coordinates for two pairs
y = sy.symbols('y0:4')
r2 = sy.sqrt(2)
loc = [(y[0] + y[2]) / r2, (y[1] + y[3]) / r2, (y[0] - y[2]) / r2, (y[1] - y[3]) / r2]
om2, tm2 = replicate(PAIR, 2)
pot = sum(sy.Rational(str(c)) * sy.Mul(*[loc[m] ** p for m, p in d.items()]) for c, d in tm2)
tmd = [(float(c), {m: int(p) for m, p in enumerate(mon) if p}) for mon, c in sy.Poly(sy.expand(pot), *y).terms()]
ops, eps, E0d = vscf((om2, tmd), M)
H, cfg = full_space(ops, 4, M)
Eccd, Efd = vcc(H, cfg, 2)[0], lowest(H)[0]
assert abs(Efd - 2 * E1) < 2e-5        # the two finite modal bases differ
assert abs(E0d - 2 * e0) > 1e-4 and abs(Eccd - 2 * E1) > 1e-4
print(f"delocalized N=2: VSCF-2e0 = {E0d-2*e0:.4e} eV, VCC[2]-2E1 = {Eccd-2*E1:.4e} eV")
print(f"delocalized N=2: full VCI-2E1 = {Efd-2*E1:.1e} eV")

# ---- site models
def site_ops(op, N):
    d = len(op)
    return [np.kron(np.kron(np.eye(d ** A), op), np.eye(d ** (N - A - 1))) for A in range(N)]
up3 = np.zeros((3, 3)); up3[1, 0] = 1
B = sum(site_ops(up3, 5))
cnt = (np.indices((3,) * 5).reshape(5, -1) > 0).sum(0)
for j in range(5):
    assert abs(np.linalg.norm(B[np.ix_(cnt == j + 1, cnt == j)], 2) - np.sqrt((j + 1) * (5 - j))) < 1e-10
up = np.array([[0., 0.], [1., 0.]])
TA = [a * X for a, X in zip(rng.uniform(0.5, 1.5, 5), site_ops(up, 5))]
ref = np.eye(32)[0]
target = reduce(lambda v, X: v + X @ v, TA, ref)
basis = np.array([np.linalg.matrix_power(sum(TA), k) @ ref for k in range(6)]).T
fk = np.linalg.lstsq(basis, target, rcond=None)[0]
assert np.abs(basis @ fk - target).max() < 1e-10
assert np.abs(fk - [1 / math.factorial(k) for k in range(6)]).max() < 1e-9
print("f_k forced by factorization (5 sites):", np.round(fk, 6))
Dl, V = 0.7, 0.025
h2 = np.array([[0, V], [V, Dl]])
print(f"two-level model: gap {Dl} eV, coupling {V} eV")
def projected(N, f2, f3=1.0):
    H, ups = sum(site_ops(h2, N)), site_ops(up, N)
    r0 = np.eye(2 ** N)[0]; t = 0.01 * rng.standard_normal(N)
    for it in range(200):
        T = sum(a * X for a, X in zip(t, ups))
        psi = r0 + T @ r0 + f2 * T @ T @ r0 + f3 * T @ T @ T @ r0
        E = (H @ psi)[0]
        r = np.array([(X @ r0) @ (H @ psi - E * psi) for X in ups])
        t = t - r / Dl
    assert np.abs(r).max() < 1e-13
    return E
for f2 in (0.0, 0.25, 0.5):
    g = 4 - 2 * f2 * 3
    Eb, Ea = projected(4, f2), projected(1, f2)
    assert abs(Eb - 4 * (Dl - np.sqrt(Dl ** 2 + 4 * g * V ** 2)) / (2 * g)) < 1e-12
    assert (abs(Eb - 4 * Ea) < 1e-12) == (f2 == 0.5)
    print(f"  f2={f2}: E(4)-4E(1) = {Eb-4*Ea:.3e} eV")
def tri(N, k):
    j = np.arange(k)
    off = np.diag(V * np.sqrt((j + 1.0) * (N - j)), 1)
    return np.linalg.eigvalsh(np.diag(Dl * np.arange(k + 1.0)) + off + off.T)[0]
H8 = sum(site_ops(h2, 8)); c8 = np.indices((2,) * 8).reshape(8, -1).sum(0)
for k in (1, 2, 3):
    assert abs(np.linalg.eigvalsh(H8[np.ix_(c8 <= k, c8 <= k)])[0] - tri(8, k)) < 1e-12
    z = np.polynomial.hermite_e.hermegauss(k + 1)[0].max()
    ratio = -tri(big, k) / (V * np.sqrt(big))
    assert abs(ratio - z) < 2e-3 and ratio < 2 * np.sqrt(k)
    print(f"  k={k}: x/(V sqrt N) at N=1e10 = {ratio:.4f}, largest He zero = {z:.4f}")

# ---- worked table from the validated secular equation
print("N, x_N/eV, fraction recovered, ZPE err/eV, bend err/eV, ref weight")
for N in (1, 2, 10, 30, 100, 1000, 10000, 100000):
    x = xsec(N)
    print(f"{N:6d} {x:.5e} {x/(N*x1):.5f} {N*x1-x:.4e} {x-x1:.4e} {(1+S)**-N:.4e}")
print(f"N=1e5: sigma sqrt N = {sig*np.sqrt(1e5):.4f} eV, minus Dbar/2 = {sig*np.sqrt(1e5)-Dbar/2:.4f} eV")
x = xsec(30)
print(f"N=30 VCI[2] ZPE error = {30*x1-x:.4e} eV = {(30*x1-x)*CM:.2f} cm-1")
print(f"N=30 VCI[2] bend error = {x-x1:.4e} eV = {(x-x1)*CM:.1f} cm-1")
print(f"N=30 VCI[2] bend = {w_bend+x-x1:.6f} eV = {(w_bend+x-x1)*CM:.1f} cm-1")
print("verified")
```

Output:

```
model/eV: w1 w2 = 0.4 0.15 ; k111 k122 k1111 k2222 = -0.02 0.05 0.002 0.005
modals per mode 5, primitive basis 30
pair e0(VSCF) = 0.279588818 eV, E1(full VCI) = 0.278891983 eV
pair x1 = 6.968349e-04 eV = 5.620 cm-1
S = 1.005544e-03, crossover 1/S = 994.5 pairs
sigma = 0.022453 eV, Dbar = 0.745595 eV, D_1 = 0.159311 eV
full VCI bend fundamental in this modal basis = 0.160008 eV = 1290.55 cm-1
brute VCI[2] N=1 dim=25: x=6.968349e-04 err=0.0000e+00 small-N=0.0000e+00 bend err=1.2212e-15 eV
brute VCI[2] N=2 dim=113: x=1.392273e-03 err=1.3971e-06 small-N=1.3986e-06 bend err=6.9544e-04 eV
brute VCI[2] N=3 dim=265: x=2.086322e-03 err=4.1826e-06 small-N=4.1915e-06 bend err=1.3895e-03 eV
brute VCI[2] N=6 dim=1105: x=4.160225e-03 err=2.0784e-05 small-N=2.0895e-05 bend err=3.4634e-03 eV
per pair (N=6): VMP2 -6.803012e-04 eV, linearized CC -6.975364e-04 eV
VCC[2] N=1: E/N = 0.278891983 eV, max cross amplitude 0e+00
VCC[2] N=2: E/N = 0.278891983 eV, max cross amplitude 9e-21
VCC[2] response N=2: lowest excitation = 0.160008 eV
VCC[2] N=3: E/N = 0.278891983 eV, max cross amplitude 5e-20
N=3: full VCI E/N = 0.278891983 eV, ref weight 0.996989, VCI[4] error 2.10e-09 eV
trio extra/eV: w3 = 0.25 ; k133 k123 k3333 = 0.03 0.02 0.003 ; 4 modals
trio VCC[2]-full VCI (N=1) = 5.9951e-05 eV
trio E(2)-2E(1): VCC[2] 0e+00 eV, VCI[2] 2.2751e-06 eV
delocalized N=2: VSCF-2e0 = 4.0301e-04 eV, VCC[2]-2E1 = 7.0721e-04 eV
delocalized N=2: full VCI-2E1 = -2.8e-07 eV
f_k forced by factorization (5 sites): [1.       1.       0.5      0.166667 0.041667 0.008333]
two-level model: gap 0.7 eV, coupling 0.025 eV
  f2=0.0: E(4)-4E(1) = 1.349e-05 eV
  f2=0.25: E(4)-4E(1) = 6.773e-06 eV
  f2=0.5: E(4)-4E(1) = -4.337e-19 eV
  k=1: x/(V sqrt N) at N=1e10 = 0.9999, largest He zero = 1.0000
  k=2: x/(V sqrt N) at N=1e10 = 1.7317, largest He zero = 1.7321
  k=3: x/(V sqrt N) at N=1e10 = 2.3339, largest He zero = 2.3344
N, x_N/eV, fraction recovered, ZPE err/eV, bend err/eV, ref weight
     1 6.96835e-04 1.00000 -3.6754e-17 3.6754e-17 9.9900e-01
     2 1.39227e-03 0.99900 1.3971e-06 6.9544e-04 9.9799e-01
    10 6.90650e-03 0.99112 6.1847e-05 6.2097e-03 9.9000e-01
    30 2.03302e-02 0.97250 5.7486e-04 1.9633e-02 9.7030e-01
   100 6.38902e-02 0.91686 5.7933e-03 6.3193e-02 9.0438e-01
  1000 4.32716e-01 0.62097 2.6412e-01 4.3202e-01 3.6603e-01
 10000 1.90578e+00 0.27349 5.0626e+00 1.9051e+00 4.3169e-05
100000 6.73839e+00 0.09670 6.2945e+01 6.7377e+00 2.2477e-44
N=1e5: sigma sqrt N = 7.1004 eV, minus Dbar/2 = 6.7276 eV
N=30 VCI[2] ZPE error = 5.7486e-04 eV = 4.64 cm-1
N=30 VCI[2] bend error = 1.9633e-02 eV = 158.4 cm-1
N=30 VCI[2] bend = 0.179641 eV = 1448.9 cm-1
verified
```
